# Diffusion-limited capture by islands on an anisotropic surface: verification in Python

```python
"""
Result under test: adatoms with diffusivities Dx = 100 Dy, captured by sparse
compact islands (radius R, density N, deposition flux F), have mean density
    n = F * Lam / (2 pi D N),   D = sqrt(Dx Dy) = 10 Dy,
where Lam is a logarithm containing the radius r = (a + b)/2 of the rescaled
island (an ellipse with semi-axes a, b) and a constant set by the arrangement.
Capture is taken as irreversible: detachment from island edges is ignored.
Lengths in nm, times in s, energies in eV, temperatures in K.
"""
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def mean_capture_time(Lx, Ly, nx, ny, R, Dx, Dy, lattice=False, attach=1.0):
    """Cell-averaged time to capture, solved in the unscaled coordinates.

    One quarter of a periodic cell with mirror edges, island at the origin.
    lattice=False: continuum equation, grid links cut at the true circle.
    lattice=True: hopping on the grid sites; attach multiplies the rate of
    hops onto island sites.
    """
    hx, hy = Lx / (2 * nx), Ly / (2 * ny)
    I, J = np.meshgrid(np.arange(nx + 1), np.arange(ny + 1), indexing="ij")
    X, Y = I * hx, J * hy
    solid = X**2 + Y**2 <= R**2 * (1 + 1e-9)
    free = ~solid
    left, right = np.abs(I - 1), nx - np.abs(nx - I - 1)
    down, up = np.abs(J - 1), ny - np.abs(ny - J - 1)
    dx = np.full(X.shape, hx)
    dy = np.full(X.shape, hy)
    if not lattice:
        cut = free & solid[left, J]
        dx[cut] = X[cut] - np.sqrt(np.maximum(R**2 - Y[cut]**2, 0))
        cut = free & solid[I, down]
        dy[cut] = Y[cut] - np.sqrt(np.maximum(R**2 - X[cut]**2, 0))
    links = [(left, J, 2 * Dx / (dx * (dx + hx))),
             (right, J, 2 * Dx / (hx * (dx + hx))),
             (I, down, 2 * Dy / (dy * (dy + hy))),
             (I, up, 2 * Dy / (hy * (dy + hy)))]
    count = int(free.sum())
    number = np.full(X.shape, -1)
    number[free] = np.arange(count)
    diagonal = np.zeros(count)
    rows, cols, vals = [], [], []
    for ni, nj, rate in links:
        target = number[ni, nj][free]
        c = rate[free].copy()
        c[target < 0] *= attach
        diagonal += c
        inside = target >= 0
        rows.append(np.arange(count)[inside])
        cols.append(target[inside])
        vals.append(-c[inside])
    rows.append(np.arange(count))
    cols.append(np.arange(count))
    vals.append(diagonal)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(count, count)).tocsc()
    T = np.zeros(X.shape)
    T[free] = spsolve(matrix, np.ones(count), permc_spec="MMD_AT_PLUS_A")
    weight = np.ones(X.shape)
    weight[[0, -1], :] *= 0.5
    weight[:, [0, -1]] *= 0.5
    return float((weight * T).sum() / weight.sum())


def cell_log(L1, L2, r):
    """Lam for one absorber of logarithmic radius r per L1 x L2 cell, L2 >= L1."""
    t = L2 / L1
    m = np.arange(1, 30)
    return (np.log(L1 / (2 * np.pi * r)) + np.pi * t / 6
            - 2 * np.log1p(-np.exp(-2 * np.pi * m * t)).sum())


def ellipse_log_radius(a, b, points=400):
    """Logarithmic radius from a numerical charge distribution on the edge."""
    s = 2 * np.pi * np.arange(points) / points
    z = a * np.cos(s) + 1j * b * np.sin(s)
    speed = np.hypot(a * np.sin(s), b * np.cos(s))
    distance = np.abs(z[:, None] - z[None, :])
    np.fill_diagonal(distance, speed / points)
    charge = np.linalg.solve(np.log(distance), np.ones(points))
    return float(np.exp(1 / charge.sum()))


def many_island_logs(px, py, L1, L2, radii):
    """Lam for many islands in a periodic L1 x L2 box, isotropic diffusion."""
    gap_x = np.abs(px[:, None] - px[None, :])
    s = np.abs(py[:, None] - py[None, :])
    s = np.minimum(s, L2 - s)
    np.fill_diagonal(s, L1 / 2)      # placeholder, self term is set below
    u = s / L2
    G = (L2 / L1) * (u**2 / 2 - u / 2 + 1 / 12)
    cosine = np.cos(2 * np.pi * gap_x / L1)
    for d in (s, L2 - s, L2 + s, 2 * L2 - s):
        e = np.exp(-2 * np.pi * d / L1)
        G -= np.log(1 - 2 * e * cosine + e**2) / (4 * np.pi)
    result = []
    for r in radii:
        own = cell_log(L1, L2, r) / (2 * np.pi)
        # rare pairs closer than 2r are treated as if 2r apart
        H = np.minimum(G, own - np.log(2) / (2 * np.pi))
        np.fill_diagonal(H, own)
        strength = np.linalg.solve(H, np.ones(len(px)))
        result.append(2 * np.pi * len(px) / strength.sum())
    return result


# ---------------- inputs of the worked example (round, illustrative) -----
Dy = 2.0e5
Dx = 100 * Dy
R = 2.0
N = 1.0e-4
hop = 0.4
flux_ml = 2.0e-4
temperature = 900.0
F = flux_ml / hop**2
kT = constants.k * temperature / constants.e

D = np.sqrt(Dx * Dy)
stretch = (Dx / Dy)**0.25
semi_x, semi_y = R / stretch, R * stretch
r = (semi_x + semi_y) / 2
area = 1 / N
L = np.sqrt(area)

# ---------------- logarithmic radius of the rescaled island -----------------
r_numeric = ellipse_log_radius(semi_x, semi_y)
assert abs(r_numeric / r - 1) < 1e-6

# ---------------- finite differences in unscaled coordinates ----------------
to_log = 2 * np.pi * D / area
tau_a = mean_capture_time(L * stretch, L / stretch, 632, 158, R, Dx, Dy)
tau_a2 = mean_capture_time(L * stretch, L / stretch, 632, 158, 2 * R, Dx, Dy)
tau_b = mean_capture_time(L, L, 200, 500, R, Dx, Dy)
tau_i = mean_capture_time(L, L, 200, 200, R, D, D)

# The slope against ln R gives D without any shape or arrangement constant.
# Tolerance: island size corrections of order (stretch*2R/L)^2 and grid error.
D_slope = area * np.log(2) / (2 * np.pi * (tau_a - tau_a2))
assert abs(D_slope / D - 1) < 0.06

lam_a = cell_log(L, L, r)
lam_b = cell_log(L / stretch, L * stretch, r)
lam_i = cell_log(L, L, R)
# Tolerance: finite island size and the grid near the sharp ellipse tips.
assert abs(tau_a * to_log / lam_a - 1) < 0.03
assert abs(tau_b * to_log / lam_b - 1) < 0.03
assert abs(tau_i * to_log / lam_i - 1) < 0.02

# ---------------- randomly placed islands -----------------------------------
rng = np.random.default_rng(12345)
islands, samples = 500, 20
side = np.sqrt(islands / N)
logs = []
for _ in range(samples):
    px, py = rng.uniform(0, side, (2, islands))
    iso_R, iso_r = many_island_logs(px, py, side, side, (R, r))
    aniso = many_island_logs(px / stretch, py * stretch,
                             side / stretch, side * stretch, (r,))[0]
    logs.append((iso_R, iso_r, aniso))
logs = np.array(logs)
ran_iso_R, ran_iso_r, ran_aniso = logs.mean(axis=0)
error = logs.std(axis=0, ddof=1) / np.sqrt(samples)
# Tolerance: statistical scatter of the finite set of random arrangements.
assert abs(ran_aniso / ran_iso_r - 1) < 0.05

# ---------------- example results -------------------------------------------
density = F * ran_aniso / (2 * np.pi * D * N)
capture_time = density / F

# ---------------- neglected effects -----------------------------------------
nx_site = round(L * stretch / 2 / hop)
ny_site = round(L / stretch / 2 / hop)
barrier = 0.1
site_args = (L * stretch, L / stretch, nx_site, ny_site, 1.01 * R, Dx, Dy)
lam_sites = to_log * mean_capture_time(*site_args, lattice=True)
lam_barrier = to_log * mean_capture_time(*site_args, lattice=True,
                                         attach=np.exp(-barrier / kT))
pair_fraction = 4 * np.pi * D * density**2 / (ran_aniso * F)
desorb_energy, attempt = 3.0, 1.0e13
desorb_time = np.exp(desorb_energy / kT) / attempt
cooler = temperature - 50
ratio_cooler = (Dx / Dy)**(temperature / cooler)

# ---------------- printed numbers -------------------------------------------
print(f"Input Dx = {Dx:.2e} nm^2/s, Dy = {Dy:.2e} nm^2/s")
print(f"Input island radius R = {R:.1f} nm, density N = {N:.1e} nm^-2")
print(f"Input hop length = {hop:.1f} nm, temperature = {temperature:.0f} K")
print(f"Input flux = {flux_ml:.1e} ML/s, F = {F:.3e} nm^-2 s^-1")
print(f"Island spacing 1/sqrt(N) = {L:.1f} nm")
print(f"D = sqrt(Dx Dy) = {D:.3e} nm^2/s = {D*1e-14:.3e} cm^2/s")
print(f"D/Dy = {D/Dy:.3f}; arithmetic mean/Dy = {(Dx+Dy)/2/Dy:.1f}")
print(f"Coordinate factor (Dx/Dy)^(1/4) = {stretch:.4f}")
print(f"Ellipse semi-axes = {semi_x:.4f} nm and {semi_y:.4f} nm")
print(f"Log radius r: formula {r:.5f} nm, numerical {r_numeric:.5f} nm")
print(f"r/R = {r/R:.4f}, ln(r/R) = {np.log(r/R):.4f}")
print(f"D/Dy from slope of capture time with ln R = {D_slope/Dy:.3f}")
print("Lam, formula and finite differences:")
print(f"  cell square after rescaling: {lam_a:.4f}, {tau_a*to_log:.4f}")
print(f"  cell square on the surface:  {lam_b:.4f}, {tau_b*to_log:.4f}")
print(f"  isotropic D, square cell:    {lam_i:.4f}, {tau_i*to_log:.4f}")
print(f"Random islands: {samples} sets of {islands}; Lam and std error:")
print(f"  anisotropic:             {ran_aniso:.3f} +- {error[2]:.3f}")
print(f"  isotropic D, radius r:   {ran_iso_r:.3f} +- {error[1]:.3f}")
print(f"  isotropic D, radius R:   {ran_iso_R:.3f} +- {error[0]:.3f}")
print("Equivalent isotropic diffusivity, same circular islands:")
print(f"  random islands:          {10*ran_iso_R/ran_aniso:.2f} Dy")
print(f"  square array on surface: {D/Dy*lam_i/lam_b:.2f} Dy")
print("Square array on surface, D_equiv/Dy and shape-only D_equiv/Dy:")
for spacing in (50.0, 1e3, 1e6, 1e12):
    iso = cell_log(spacing, spacing, 1.0)
    shape = cell_log(spacing, spacing, r / R)
    both = cell_log(spacing / stretch, spacing * stretch, r / R)
    print(f"  spacing/R = {spacing:.0e}: {D/Dy*iso/both:.2f},"
          f" {D/Dy*iso/shape:.2f}")
print(f"Mean adatom density, random islands = {density:.3e} nm^-2"
      f" = {density*1e14:.3e} cm^-2")
print(f"Mean capture time = {capture_time:.3e} s")
print("Neglected effects:")
print(f"  Lam with discrete hops, island centred on a site = {lam_sites:.4f}"
      f" (continuum {tau_a*to_log:.4f})")
print(f"  Lam with hops and {barrier:.1f} eV edge barrier = {lam_barrier:.4f}")
print(f"  rough estimate of adatom fraction lost if all pairs stick = {pair_fraction:.3f}")
print(f"  desorption time for {desorb_energy:.1f} eV, {attempt:.0e} s^-1"
      f" = {desorb_time:.2e} s")
print(f"  island coverage = {np.pi*R**2*N:.2e}")
print(f"  adatoms present per island = {density/N:.4f}")
print(f"  atoms in one island = {np.pi*R**2/hop**2:.1f}")
print(f"  barrier difference for Dx/Dy = 100: {kT*np.log(Dx/Dy):.3f} eV")
print(f"  at {cooler:.0f} K: Dx/Dy = {ratio_cooler:.1f},"
      f" D/Dy = {np.sqrt(ratio_cooler):.2f}")
print("all good")
```

Output:

```
Input Dx = 2.00e+07 nm^2/s, Dy = 2.00e+05 nm^2/s
Input island radius R = 2.0 nm, density N = 1.0e-04 nm^-2
Input hop length = 0.4 nm, temperature = 900 K
Input flux = 2.0e-04 ML/s, F = 1.250e-03 nm^-2 s^-1
Island spacing 1/sqrt(N) = 100.0 nm
D = sqrt(Dx Dy) = 2.000e+06 nm^2/s = 2.000e-08 cm^2/s
D/Dy = 10.000; arithmetic mean/Dy = 50.5
Coordinate factor (Dx/Dy)^(1/4) = 3.1623
Ellipse semi-axes = 0.6325 nm and 6.3246 nm
Log radius r: formula 3.47851 nm, numerical 3.47851 nm
r/R = 1.7393, ln(r/R) = 0.5535
D/Dy from slope of capture time with ln R = 10.298
Lam, formula and finite differences:
  cell square after rescaling: 2.0480, 2.0534
  cell square on the surface:  5.6054, 5.5521
  isotropic D, square cell:    2.6015, 2.6028
Random islands: 20 sets of 500; Lam and std error:
  anisotropic:             3.326 +- 0.017
  isotropic D, radius r:   3.296 +- 0.018
  isotropic D, radius R:   3.917 +- 0.019
Equivalent isotropic diffusivity, same circular islands:
  random islands:          11.78 Dy
  square array on surface: 4.64 Dy
Square array on surface, D_equiv/Dy and shape-only D_equiv/Dy:
  spacing/R = 5e+01: 4.64, 12.70
  spacing/R = 1e+03: 6.51, 11.10
  spacing/R = 1e+06: 8.06, 10.46
  spacing/R = 1e+12: 8.98, 10.21
Mean adatom density, random islands = 3.309e-06 nm^-2 = 3.309e+08 cm^-2
Mean capture time = 2.647e-03 s
Neglected effects:
  Lam with discrete hops, island centred on a site = 2.0374 (continuum 2.0534)
  Lam with hops and 0.1 eV edge barrier = 2.1362
  rough estimate of adatom fraction lost if all pairs stick = 0.066
  desorption time for 3.0 eV, 1e+13 s^-1 = 6.30e+03 s
  island coverage = 1.26e-03
  adatoms present per island = 0.0331
  atoms in one island = 78.5
  barrier difference for Dx/Dy = 100: 0.357 eV
  at 850 K: Dx/Dy = 131.1, D/Dy = 11.45
all good
```
